# Why Clausius-Mossotti overestimates the permittivity of LaAlO3: a numerical check

```python
"""
Result under test: the Clausius-Mossotti relation
    (eps - 1)/(eps + 2) = x,   x = 4 pi alpha / (3 V),
gives eps near 400 for LaAlO3 with additive ion polarisabilities,
and this value is ill-conditioned because x is close to 1.
alpha: polarisability volume per formula unit (cubic angstrom)
V:     volume per formula unit (cubic angstrom)
eps:   static relative permittivity
Dipole sums are in units of 1/a^3 for a cubic lattice of edge a,
with dipoles and field along x.
"""
import itertools
import numpy as np

LORENTZ = 4 * np.pi / 3


def cm_eps(alpha, volume):
    """Closed Clausius-Mossotti formula."""
    x = LORENTZ * alpha / volume
    return (1 + 2 * x) / (1 - x)


def cm_alpha(eps, volume):
    """Polarisability volume that reproduces a given permittivity."""
    return volume / LORENTZ * (eps - 1) / (eps + 2)


def feedback_dipole(alpha, volume, rounds):
    """Dipole per cell in unit macroscopic field, by repeated feedback."""
    p = 0.0
    for _ in range(rounds):
        p = alpha * (1 + LORENTZ * p / volume)
    return p


def feedback_eps(alpha, volume):
    return 1 + 4 * np.pi * feedback_dipole(alpha, volume, 20000) / volume


def dipole_kernel(x, y, z):
    """Field along x of a unit x-dipole; the origin is left out."""
    r2 = x**2 + y**2 + z**2
    safe = np.where(r2 > 1e-12, r2, 1.0)
    return np.where(r2 > 1e-12, (3 * x**2 - r2) / safe**2.5, 0.0), r2


def sphere_sum(offset, radius=10.0, reach=16):
    """Dipole sum in spherical order, with a smooth outer cutoff."""
    n = np.arange(-reach, reach + 1)
    x, y, z = np.meshgrid(n + offset[0], n + offset[1], n + offset[2],
                          indexing="ij")
    kernel, r2 = dipole_kernel(x, y, z)
    return float(np.sum(kernel * np.exp(-(r2 / radius**2)**4)))


def slab_sum(offset, radius=150.0, layers=4):
    """Dipole sum over infinite layers normal to z: no macroscopic field.
    Beyond the disc radius each layer is replaced by its integral."""
    n = np.arange(-int(radius) - 1, int(radius) + 2)
    x, y = np.meshgrid(n + offset[0], n + offset[1], indexing="ij")
    inside = x**2 + y**2 <= radius**2
    total = 0.0
    for layer in range(-layers, layers + 1):
        z = layer + offset[2]
        kernel, _ = dipole_kernel(x, y, z)
        total += np.sum(kernel[inside])
        total += np.pi * radius**2 / (radius**2 + z**2)**1.5
    return float(total)


# Inputs
a_la, a_al, a_o = 6.07, 0.79, 2.01
volume = 54.4
eps_measured = 24.0       # rough measured static value
eps_electronic = 4.0      # rough electronic (optical) value
expansion = 1.0e-5        # rough linear thermal expansion, 1/K
delta_t = 100.0           # K

# Nominal prediction
alpha = a_la + a_al + 3 * a_o
x_nominal = LORENTZ * alpha / volume
eps_nominal = cm_eps(alpha, volume)
assert abs(feedback_eps(alpha, volume) / eps_nominal - 1) < 1e-8
assert 350 < eps_nominal < 450
eps_no_local = 1 + 4 * np.pi * alpha / volume

# Spread from rounding of the inputs: all corners, by feedback
corners = []
for s_la, s_al, s_o, s_v in itertools.product((-1, 1), repeat=4):
    total_alpha = (a_la + 0.005 * s_la + a_al + 0.005 * s_al
                   + 3 * (a_o + 0.005 * s_o))
    corners.append(feedback_eps(total_alpha, volume + 0.05 * s_v))
eps_low, eps_high = min(corners), max(corners)
assert eps_low > 5 * eps_measured


# Sensitivity d ln eps / d ln alpha
def sensitivity(eps):
    return (eps - 1) * (eps + 2) / (3 * eps)


alpha_needed = cm_alpha(eps_measured, volume)
assert abs(feedback_eps(alpha_needed, volume) - eps_measured) < 1e-8
step = 1e-5
for test_alpha in (alpha, alpha_needed):
    up = feedback_eps(test_alpha * (1 + step), volume)
    down = feedback_eps(test_alpha * (1 - step), volume)
    slope = (np.log(up) - np.log(down)) / (2 * step)
    expected = sensitivity(cm_eps(test_alpha, volume))
    assert abs(slope / expected - 1) < 1e-4

# Divergence: feedback settles above the critical volume, grows below it
v_critical = LORENTZ * alpha
early = feedback_dipole(alpha, 0.99 * v_critical, 1000)
late = feedback_dipole(alpha, 0.99 * v_critical, 2000)
assert late > 100 * early
early = feedback_dipole(alpha, 1.01 * v_critical, 4000)
late = feedback_dipole(alpha, 1.01 * v_critical, 8000)
assert abs(late / early - 1) < 1e-10

# Formal split into electronic and ionic polarisability
alpha_electronic = cm_alpha(eps_electronic, volume)
ionic_needed = alpha_needed - alpha_electronic
ionic_table = alpha - alpha_electronic

# Thermal expansion at fixed polarisabilities
volume_hot = volume * (1 + expansion * delta_t)**3
eps_hot = feedback_eps(alpha, volume_hot)

# Lorentz factor and site sums: slab order against spherical order
offsets = [(0, 0, 0), (.5, 0, 0), (0, .5, 0), (0, .5, .5),
           (.5, .5, 0), (.5, .5, .5)]
lorentz_lattice = slab_sum(offsets[0])
for offset in offsets:
    assert abs(slab_sum(offset) - sphere_sum(offset) - LORENTZ) < 2e-3

# Site-resolved fields in the cubic perovskite cell
sites = np.array([[0, 0, 0], [.5, .5, .5], [0, .5, .5],
                  [.5, 0, .5], [.5, .5, 0]])
site_alpha = np.array([a_la, a_al, a_o, a_o, a_o])
sums = np.array([[sphere_sum(ri - rj) for rj in sites] for ri in sites])
assert np.allclose(sums, sums.T, atol=1e-5)
assert abs(site_alpha @ sums @ site_alpha) < 1e-3
stiffness = np.diag(1 / site_alpha) - sums / volume
eig_without = np.linalg.eigvalsh(stiffness)[0]
assert eig_without > 0
alpha_eff = np.sum(np.linalg.solve(stiffness, np.ones(5)))
assert alpha_eff > alpha
x_site = LORENTZ * alpha_eff / volume
full = stiffness - LORENTZ / volume * np.ones((5, 5))
eig_full = np.linalg.eigvalsh(full)[0]
dipoles = np.linalg.solve(full, np.ones(5))
eps_site = 1 + 4 * np.pi * np.sum(dipoles) / volume
assert abs(eps_site / cm_eps(alpha_eff, volume) - 1) < 1e-8
assert x_site > 1 and eig_full < 0

print(f"La polarisability: {a_la:.2f} A^3")
print(f"Al polarisability: {a_al:.2f} A^3")
print(f"O polarisability: {a_o:.2f} A^3")
print(f"Volume per formula unit: {volume:.1f} A^3")
print(f"Measured permittivity (rough input): {eps_measured:.0f}")
print(f"Total polarisability: {alpha:.2f} A^3")
print(f"Feedback fraction x: {x_nominal:.5f}")
print(f"1 - x: {1 - x_nominal:.5f}")
print(f"Clausius-Mossotti permittivity: {eps_nominal:.1f}")
print(f"Ratio to measured: {eps_nominal / eps_measured:.1f}")
print(f"Permittivity without local field: {eps_no_local:.2f}")
print(f"Lowest permittivity within rounding: {eps_low:.0f}")
print(f"Highest permittivity within rounding: {eps_high:.0f}")
print(f"Sensitivity at nominal value: {sensitivity(eps_nominal):.1f}")
print(f"Sensitivity at measured value: {sensitivity(eps_measured):.2f}")
print(f"Critical volume: {v_critical:.2f} A^3")
print(f"Critical volume below actual by: "
      f"{100 * (1 - v_critical / volume):.2f} %")
print(f"x needed for measured value: "
      f"{LORENTZ * alpha_needed / volume:.4f}")
print(f"Polarisability needed: {alpha_needed:.2f} A^3")
print(f"Needed reduction of total: "
      f"{100 * (1 - alpha_needed / alpha):.1f} %")
print(f"Electronic permittivity (rough input): {eps_electronic:.0f}")
print(f"Electronic polarisability: {alpha_electronic:.2f} A^3")
print(f"Ionic part needed for measured value: {ionic_needed:.2f} A^3")
print(f"Ionic part implied by given total: {ionic_table:.2f} A^3")
print(f"Excess of ionic part: "
      f"{100 * (ionic_table / ionic_needed - 1):.0f} %")
print(f"Linear expansion (rough input): {expansion:.1e} 1/K")
print(f"Temperature rise: {delta_t:.0f} K")
print(f"Volume after heating: {volume_hot:.3f} A^3")
print(f"Model permittivity after heating: {eps_hot:.0f}")
print(f"Lorentz factor from slab sum: {lorentz_lattice:.4f}")
print(f"4 pi / 3: {LORENTZ:.4f}")
print(f"Site sum S, Al and O along field: {sums[1, 2]:.3f} 1/a^3")
print(f"Site sum S, Al and O across field: {sums[1, 3]:.3f} 1/a^3")
print(f"Site sum S, La and O, offset across field: "
      f"{sums[0, 2]:.3f} 1/a^3")
print(f"Site sum S, La and O, other two: {sums[0, 3]:.3f} 1/a^3")
print(f"Lowest eigenvalue of M: {eig_without:.4f} 1/A^3")
print(f"Effective polarisability, site fields: {alpha_eff:.2f} A^3")
print(f"x with site fields: {x_site:.3f}")
print(f"Lowest eigenvalue with Lorentz term: {eig_full:.4f} 1/A^3")
print(f"Formal permittivity, unstable lattice: {eps_site:.1f}")
print("OK")
```

Printed output:

```
La polarisability: 6.07 A^3
Al polarisability: 0.79 A^3
O polarisability: 2.01 A^3
Volume per formula unit: 54.4 A^3
Measured permittivity (rough input): 24
Total polarisability: 12.89 A^3
Feedback fraction x: 0.99253
1 - x: 0.00747
Clausius-Mossotti permittivity: 399.5
Ratio to measured: 16.6
Permittivity without local field: 3.98
Lowest permittivity within rounding: 289
Highest permittivity within rounding: 646
Sensitivity at nominal value: 133.5
Sensitivity at measured value: 8.31
Critical volume: 53.99 A^3
Critical volume below actual by: 0.75 %
x needed for measured value: 0.8846
Polarisability needed: 11.49 A^3
Needed reduction of total: 10.9 %
Electronic permittivity (rough input): 4
Electronic polarisability: 6.49 A^3
Ionic part needed for measured value: 5.00 A^3
Ionic part implied by given total: 6.40 A^3
Excess of ionic part: 28 %
Linear expansion (rough input): 1.0e-05 1/K
Temperature rise: 100 K
Volume after heating: 54.563 A^3
Model permittivity after heating: 285
Lorentz factor from slab sum: 4.1888
4 pi / 3: 4.1888
Site sum S, Al and O along field: 30.082 1/a^3
Site sum S, Al and O across field: -15.041 1/a^3
Site sum S, La and O, offset across field: -8.668 1/a^3
Site sum S, La and O, other two: 4.334 1/a^3
Lowest eigenvalue of M: 0.0132 1/A^3
Effective polarisability, site fields: 14.64 A^3
x with site fields: 1.127
Lowest eigenvalue with Lorentz term: -0.0106 1/A^3
Formal permittivity, unstable lattice: -25.6
OK
```
